# Large-Polaron Energy Shift and Mass from Second-Order Perturbation Theory: a program that tests the result

```python
"""Large polaron from second-order perturbation theory.

Result under test: an electron (band mass m) coupled to one optical branch
(energy hw) by the Froehlich interaction has, to first order in alpha,
    E(k) = hw * [kappa^2 - alpha*arcsin(kappa)/kappa],  kappa = k*r_p < 1,
so the band edge moves by -alpha*hw and m*/m = 1 + alpha/6 + O(alpha^2).
r_p = sqrt(hbar^2/(2 m hw)) is the polaron radius,
alpha = e^2 (1/eps_inf - 1/eps_s) / (8 pi eps0 r_p hw).
Physical quantities are in eV and nm; reduced ones in units of hw and r_p.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh

H2_ME = const.hbar**2 / (2 * const.m_e * const.e) * 1e18      # eV nm^2
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9       # eV nm
KB = const.k / const.e                                        # eV/K


def gauss(n, a, b):
    x, w = np.polynomial.legendre.leggauss(n)
    return 0.5 * (b - a) * x + 0.5 * (b + a), 0.5 * (b - a) * w


# Rough typical values for the hafnia conduction band and a memory capacitor
mass, eps_inf, eps_s, hw = 0.6, 4.5, 25.0, 0.070
cell_edge, film, field_MV_cm, density_cm3 = 0.51, 10.0, 2.0, 1e18
inv_eps = 1 / eps_inf - 1 / eps_s
r_p = np.sqrt(H2_ME / mass / hw)
alpha = COULOMB * inv_eps / (2 * r_p * hw)


# ---- Coupling strength: phonon exchange must complete static screening ----
def coupling(hw_, inv_eps_):
    """Volume * q^2 * |V_q|^2 in eV^2 nm."""
    return 2 * np.pi * COULOMB * hw_ * inv_eps_


distance = 5.0
sine_integral = (quad(lambda q: np.sin(q * distance) / q, 0, 1)[0]
                 + quad(lambda q: 1 / q, 1, np.inf, weight='sin',
                        wvar=distance)[0])
exchange = (-2 / hw * coupling(hw, inv_eps) / (2 * np.pi**2)
            * sine_integral / distance)
assert np.isclose(COULOMB / (eps_inf * distance) + exchange,
                  COULOMB / (eps_s * distance), rtol=1e-5)


# ---- Second-order sum by quadrature in physical units ----
def band_shift(hw_=hw, inv_=inv_eps, m_t=mass, m_l=mass,
               k_t=0.0, k_l=0.0, q_max=np.inf):
    """Second-order energy (eV); axial masses m_t, m_t, m_l; k in 1/nm."""
    t, wt = gauss(300, 0, np.arctan(q_max))
    mu, wm = gauss(60, -1, 1)
    q = np.tan(t)[:, None]
    weight = (wt * (1 + np.tan(t)**2))[:, None] * wm[None, :]
    h_t, h_l = H2_ME / m_t, H2_ME / m_l
    sine = np.sqrt(1 - mu**2)
    total = 0.0
    # two azimuths with cos^2 = 1/2 average the k^2 term exactly
    for cosine in (-np.sqrt(0.5), np.sqrt(0.5)):
        gap = (hw_ + q**2 * (h_t * sine**2 + h_l * mu**2)
               - 2 * q * (h_l * k_l * mu + h_t * k_t * sine * cosine))
        total += 0.5 * np.sum(weight / gap)
    return -coupling(hw_, inv_) / (4 * np.pi**2) * total


def mass_rise(axis='l', **kw):
    """Leading fractional mass increase from a finite difference in k."""
    k = 0.02
    m_axis = kw.get('m_' + axis, mass)
    change = band_shift(**kw, **{'k_' + axis: k}) - band_shift(**kw)
    return -change / (H2_ME / m_axis * k**2)


shift = -alpha * hw
assert np.isclose(band_shift(), shift, rtol=1e-8)
assert np.isclose(mass_rise('l'), alpha / 6, rtol=1e-3)
assert np.isclose(mass_rise('t'), alpha / 6, rtol=1e-3)


# ---- Dispersion and phonon number by diagonalization (0 and 1 phonon) ----
def diagonalize(a, k):
    t, wt = gauss(48, 0, np.pi / 2)
    mu, wm = gauss(16, -1, 1)
    u = np.tan(t)[:, None]
    w = ((wt * (1 + np.tan(t)**2))[:, None] * wm[None, :]).ravel()
    energy = (1 + k**2 + u**2 - 2 * k * u * mu[None, :]).ravel()
    matrix = np.diag(np.concatenate(([k**2], energy)))
    matrix[0, 1:] = matrix[1:, 0] = np.sqrt(a * w / np.pi)
    value, vector = eigh(matrix, subset_by_index=[0, 0])
    return value[0], 1 - vector[0, 0]**2


for kappa in (0.4, 0.7):
    slope = [(diagonalize(a, kappa)[0] - kappa**2) / a for a in (1e-3, 2e-3)]
    assert abs(2 * slope[0] - slope[1] + np.arcsin(kappa) / kappa) < 1e-4
assert abs(diagonalize(1e-3, 0.0)[1] / 1e-3 - 0.5) < 2e-3


# ---- Fourth order: size of the alpha^2 terms ----
def kernel(d1, d2, d12):
    return 1 / (d1**2 * d12) + 1 / (d1 * d2 * d12) - 1 / (d1**2 * d2)


# Check of the fourth-order sum on a few modes on a line
modes, k_toy, g = np.array([-1.1, -0.5, 0.5, 1.1]), 0.2, 0.04
states = ([()] + [(i,) for i in range(4)]
          + [(i, j) for i in range(4) for j in range(i, 4)])
toy = np.diag([len(s) + (k_toy - sum(modes[i] for i in s))**2
               for s in states])
for a, low in enumerate(states):
    for i in range(4):
        high = tuple(sorted(low + (i,)))
        if high in states:
            b = states.index(high)
            toy[a, b] = toy[b, a] = g * np.sqrt(high.count(i))
gap1 = 1 + modes**2 - 2 * k_toy * modes
pair = modes[:, None] + modes[None, :]
gap2 = 2 + pair**2 - 2 * k_toy * pair
toy_fourth = -np.sum(kernel(gap1[:, None], gap1[None, :], gap2))
measured = (np.linalg.eigvalsh(toy)[0] - k_toy**2
            + g**2 * np.sum(1 / gap1)) / g**4
assert np.isclose(measured, toy_fourth, rtol=0.05)   # remainder is O(g^2)


def fourth_order(k, n):
    """Coefficient of alpha^2 in E(k), averaged over directions of k."""
    t, wt = gauss(n, 0, np.pi / 2)
    s, ws = gauss(40, 0, 1)
    q1, q2 = np.tan(t)[:, None, None], np.tan(t)[None, :, None]
    mu = (-1 + 2 * s**2)[None, None, :]
    jac = wt * (1 + np.tan(t)**2)
    w = (jac[:, None, None] * jac[None, :, None]
         * (4 * s * ws)[None, None, :])
    total = 0.0
    for kx, kz, share in ((0, 0, 2), (k, 0, 1), (-k, 0, 1),
                          (0, k, 1), (0, -k, 1)):
        dot1 = kz * q1
        dot2 = q2 * (kz * mu + kx * np.sqrt(1 - mu**2))
        d12 = 2 + q1**2 + q2**2 + 2 * q1 * q2 * mu - 2 * (dot1 + dot2)
        total += share / 6 * np.sum(
            w * kernel(1 + q1**2 - 2 * dot1, 1 + q2**2 - 2 * dot2, d12))
    return -2 / np.pi**2 * total


def fourth_coefficients(n, k=0.02):
    e4 = fourth_order(0.0, n)
    return e4, 1 / 36 - (fourth_order(k, n) - e4) / k**2


e4, m4 = fourth_coefficients(110)
e4_coarse, m4_coarse = fourth_coefficients(70)
assert abs(e4 - e4_coarse) < 1e-4 and abs(m4 - m4_coarse) < 2e-4
# Same energy coefficient with the angle integrated in closed form
t, wt = gauss(300, 0, np.pi / 2)
q1, q2 = np.tan(t)[:, None], np.tan(t)[None, :]
d1, d2 = 1 + q1**2, 1 + q2**2
angle = np.log1p(4 * q1 * q2 / (2 + (q1 - q2)**2)) / (2 * q1 * q2)
e4_log = -2 / np.pi**2 * np.sum(
    wt[:, None] * wt[None, :] * d1 * d2
    * ((1 / d1**2 + 1 / (d1 * d2)) * angle - 2 / (d1**2 * d2)))
assert abs(e4 - e4_log) < 5e-5


# ---- Finite temperature: phonon absorption has no real part ----
def absorption(kappa, eta=1e-3):
    mu, wm = gauss(12, -1, 1)
    total = 0j
    for m_, w_ in zip(mu, wm):
        pole = kappa * m_ + np.sqrt(1 + (kappa * m_)**2)

        def f(u):
            return 1 / (u * u - 2 * kappa * u * m_ - 1 - 1j * eta)
        for part, unit in ((np.real, 1), (np.imag, 1j)):
            near = quad(lambda u: part(f(u)), 0, 5, points=[pole],
                        limit=400)[0]
            far = quad(lambda u: part(f(u)), 5, np.inf)[0]
            total += w_ * unit * (near + far)
    return total


for kappa in (1e-6, 0.5):
    value = absorption(kappa)
    assert abs(value.real) < 3e-3                  # of the order of eta
    assert abs(value.imag - np.pi * np.arcsinh(kappa) / kappa) < 5e-3


def occupation(temperature):
    return 1 / np.expm1(hw / (KB * temperature))


# ---- Other neglected effects for the example ----
q_zone = (6 * np.pi**2 / cell_edge**3)**(1 / 3)
shift_zone = band_shift(q_max=q_zone)
assert np.isclose(shift_zone / shift, 2 / np.pi * np.arctan(q_zone * r_p),
                  rtol=1e-8)
branches = (0.040, 0.080)
shift_two = sum(band_shift(hw_=b, inv_=inv_eps / 2) for b in branches)
rise_two = sum(mass_rise(hw_=b, inv_=inv_eps / 2) for b in branches)
m_l = 1.2
m_t = np.sqrt(mass**3 / m_l)
aniso = dict(m_t=m_t, m_l=m_l)
shift_aniso = band_shift(**aniso)
s_ = np.sqrt(1 - m_t / m_l)
assert np.isclose(shift_aniso / shift,
                  np.sqrt(m_t / mass) * np.arcsin(s_) / s_, rtol=1e-7)
kappa_th = np.sqrt(1.5 * KB * 300 / hw)
density = density_cm3 * 1e-21
fermi = H2_ME / mass * (3 * np.pi**2 * density)**(2 / 3)
plasmon = np.sqrt(8 * np.pi * COULOMB * density * H2_ME / mass / eps_inf)
confinement = H2_ME / mass * (np.pi / film)**2
field_drop = field_MV_cm * 0.1 * r_p
field_limit = hw / r_p * 10


def show(label, value, digits, unit=''):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("band mass (input)", mass, 2, "m_e")
show("eps_inf (input)", eps_inf, 1)
show("eps_s (input)", eps_s, 1)
show("phonon energy (input)", hw * 1e3, 1, "meV")
show("1/eps_inf - 1/eps_s", inv_eps, 4)
show("polaron radius r_p", r_p, 3, "nm")
show("alpha", alpha, 3)
show("band-edge shift -alpha*hw", shift * 1e3, 1, "meV")
show("shift by direct quadrature", band_shift() * 1e3, 1, "meV")
show("alpha/6", alpha / 6, 4)
show("mass rise by direct quadrature", mass_rise(), 4)
show("polaron mass m(1+alpha/6)", mass * (1 + alpha / 6), 3, "m_e")
show("m/(1-alpha/6), for comparison", mass / (1 - alpha / 6), 3, "m_e")
show("phonons in the cloud alpha/2", alpha / 2, 3)
show("alpha^2 coefficient of E(0)/hw", e4, 4)
show("alpha^2 coefficient of m*/m", m4, 4)
show("alpha^2 part of the shift", e4 * alpha**2 * hw * 1e3, 1, "meV")
show("alpha^2 part of m*/m", m4 * alpha**2, 3)
show("mass through alpha^2", mass * (1 + alpha / 6 + m4 * alpha**2), 3, "m_e")
show("cell edge (input)", cell_edge, 2, "nm")
show("zone radius times r_p", q_zone * r_p, 2)
show("shift with finite zone", shift_zone * 1e3, 1, "meV")
show("mass rise with finite zone", mass_rise(q_max=q_zone), 4)
show("two equal-weight branches, lower (input)", branches[0] * 1e3, 0, "meV")
show("two equal-weight branches, upper (input)", branches[1] * 1e3, 0, "meV")
show("shift with two branches", shift_two * 1e3, 1, "meV")
show("mass rise with two branches", rise_two, 4)
show("anisotropic case, heavy mass (input)", m_l, 2, "m_e")
show("anisotropic case, two light masses", m_t, 3, "m_e")
show("shift with anisotropic mass", shift_aniso * 1e3, 1, "meV")
show("mass rise along heavy axis", mass_rise('l', **aniso), 4)
show("mass rise along light axis", mass_rise('t', **aniso), 4)
for temp in (300, 358):
    n_ph = occupation(temp)
    show(f"phonon occupation at {temp} K", n_ph, 4)
    show(f"second-order shift at {temp} K", shift * (1 + n_ph) * 1e3, 1, "meV")
    show(f"mass rise at {temp} K", alpha * (1 + n_ph) / 6, 4)
    show(f"level width at {temp} K", 2 * alpha * n_ph * hw * 1e3, 1, "meV")
show("thermal energy kT at 300 K", KB * 300 * 1e3, 1, "meV")
show("kappa at kinetic energy 1.5 kT, 300 K", kappa_th, 3)
show("arcsin(kappa)/kappa there", np.arcsin(kappa_th) / kappa_th, 4)
show("1+kappa^2/6 there", 1 + kappa_th**2 / 6, 4)
print(f"carrier density (input): {density_cm3:.0e} cm^-3")
show("Fermi energy, one valley, T=0", fermi * 1e3, 1, "meV")
show("plasmon energy", plasmon * 1e3, 1, "meV")
show("(plasmon/phonon energy)^2", (plasmon / hw)**2, 3)
show("film thickness (input)", film, 1, "nm")
show("lowest confinement energy", confinement * 1e3, 1, "meV")
show("switching field (input)", field_MV_cm, 1, "MV/cm")
show("energy gained across r_p", field_drop * 1e3, 0, "meV")
show("field with e*F*r_p = hw", field_limit, 2, "MV/cm")
print("all tests passed")
```

Printed output:

```
band mass (input): 0.60 m_e
eps_inf (input): 4.5
eps_s (input): 25.0
phonon energy (input): 70.0 meV
1/eps_inf - 1/eps_s: 0.1822
polaron radius r_p: 0.952 nm
alpha: 1.968
band-edge shift -alpha*hw: -137.7 meV
shift by direct quadrature: -137.7 meV
alpha/6: 0.3280
mass rise by direct quadrature: 0.3280
polaron mass m(1+alpha/6): 0.797 m_e
m/(1-alpha/6), for comparison: 0.893 m_e
phonons in the cloud alpha/2: 0.984
alpha^2 coefficient of E(0)/hw: -0.0159
alpha^2 coefficient of m*/m: 0.0236
alpha^2 part of the shift: -4.3 meV
alpha^2 part of m*/m: 0.091
mass through alpha^2: 0.852 m_e
cell edge (input): 0.51 nm
zone radius times r_p: 7.28
shift with finite zone: -125.8 meV
mass rise with finite zone: 0.3266
two equal-weight branches, lower (input): 40 meV
two equal-weight branches, upper (input): 80 meV
shift with two branches: -125.7 meV
mass rise with two branches: 0.3704
anisotropic case, heavy mass (input): 1.20 m_e
anisotropic case, two light masses: 0.424 m_e
shift with anisotropic mass: -134.6 meV
mass rise along heavy axis: 0.2354
mass rise along light axis: 0.3630
phonon occupation at 300 K: 0.0715
second-order shift at 300 K: -147.6 meV
mass rise at 300 K: 0.3514
level width at 300 K: 19.7 meV
phonon occupation at 358 K: 0.1153
second-order shift at 358 K: -153.6 meV
mass rise at 358 K: 0.3658
level width at 358 K: 31.8 meV
thermal energy kT at 300 K: 25.9 meV
kappa at kinetic energy 1.5 kT, 300 K: 0.744
arcsin(kappa)/kappa there: 1.1279
1+kappa^2/6 there: 1.0923
carrier density (input): 1e+18 cm^-3
Fermi energy, one valley, T=0: 6.1 meV
plasmon energy: 22.6 meV
(plasmon/phonon energy)^2: 0.104
film thickness (input): 10.0 nm
lowest confinement energy: 6.3 meV
switching field (input): 2.0 MV/cm
energy gained across r_p: 190 meV
field with e*F*r_p = hw: 0.73 MV/cm
all tests passed
```
